# From Vacancy Energies to Oxygen Windows: a Convex Hull for Titanium Oxides: verification in Python

```python
# RESULT UNDER TEST: edge slopes of the lower convex hull of e(x) are the oxygen
# chemical potentials at which titanium oxides exchange stability, and ordered
# phases Ti_nO_(2n-1) limit a random-vacancy dioxide TiO_(2-delta) to
#   y (1-y)^(2n-1) = exp(-(Ev - c_n)/kT),  y = delta/2,  c_n = g + B/n^2.
# x = O/Ti; e = formation energy per Ti (eV); mu = oxygen chemical potential (eV),
# zero at half an O2 molecule at 0 K; Ev = energy of one random vacancy;
# c_n = energy per missing oxygen in ordered phase n; g, B = its two parameters.
# All material energies are rough, rounded model parameters.
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq, linprog, minimize_scalar
from scipy.spatial import ConvexHull
from scipy.special import gammaln, xlogy

KB = sc.k / sc.e
G_PLANE, B_REP, E_VAC = 3.6, 0.8, 4.8
E_TIO2 = -9.8
T_HOT, T_ROOM = 900.0, 300.0
SERIES = range(4, 10)
BOND, VIB = 0.121e-9, 0.196            # O2 bond length (m), vibration quantum (eV)
M_O = 16 * sc.atomic_mass
ATM_TORR = sc.atm / sc.torr


def lower_hull(x, e):
    """Indices of lower-hull vertices, in order of increasing x."""
    def slope(i, j):
        return (e[j] - e[i]) / (x[j] - x[i])
    hull = []
    for i in np.lexsort((e, x)):
        if hull and x[i] == x[hull[-1]]:
            continue
        while len(hull) > 1 and slope(hull[-2], hull[-1]) >= slope(hull[-1], i):
            hull.pop()
        hull.append(i)
    return np.array(hull)


def candidates(b=B_REP, ev=E_VAC, series=SERIES):
    """Names, x and e of ordered phases and of random-vacancy dioxides."""
    rows = [("Ti", 1, 0, 0.0), ("Ti2O", 2, 1, -5.9), ("TiO", 1, 1, -5.6),
            ("Ti2O3", 2, 3, -15.8), ("Ti3O5", 3, 5, -25.7)]
    rows += [(f"Ti{n}O{2*n-1}", n, 2*n - 1, n*E_TIO2 + G_PLANE + b/n**2)
             for n in series]
    rows += [("TiO2", 1, 2, E_TIO2)]
    rows += [(f"random{n}", n, 2*n - 1, n*E_TIO2 + ev) for n in series]
    return ([r[0] for r in rows], np.array([r[2]/r[1] for r in rows]),
            np.array([r[3]/r[1] for r in rows]))


def entropy(d, polarons=False):
    """Configurational entropy per Ti in units of k_B."""
    y = d / 2
    s = -2 * (xlogy(y, y) + (1 - y) * np.log1p(-y))
    if polarons:
        z = 2 * d
        s = s - xlogy(z, z) - (1 - z) * np.log1p(-z) + z * np.log(2)
    return s


def ordered_cost(n):
    return (G_PLANE + B_REP / n**2) / n


def tangent(n, T, polarons=False, ev=E_VAC):
    """Deficiency at which the random solution coexists with ordered phase n."""
    gap = (ev - n * ordered_cost(n)) / (KB * T)

    def f(lnd):
        d = np.exp(lnd)
        v = lnd - np.log(2) + (2*n - 1) * np.log1p(-d/2) + gap
        if polarons:
            v += 2 * lnd + (n - 2) * np.log1p(-2*d)
        return v
    top = -np.log(n)
    return np.exp(brentq(f, -200, top, xtol=1e-13)) if f(top) > 0 else np.inf


def solubility(T, polarons=False, ev=E_VAC, series=SERIES):
    return min((tangent(n, T, polarons, ev), n) for n in series)


def mu_random(d, T, polarons=False):
    """Oxygen chemical potential of the random solution."""
    y = d / 2
    v = np.log(y / (1 - y))
    if polarons:
        v += 2 * np.log(d / (1 - 2*d))
    return -(E_VAC + KB * T * v)


def crossover(n, polarons=False):
    return (E_VAC/n - ordered_cost(n)) / (KB * entropy(1/n, polarons))


ROT = sc.hbar**2 / (M_O * BOND**2)     # hbar^2/(2I), I = M_O*BOND^2/2


def mu_gas(T, torr):
    """Half the chemical potential of ideal O2 gas (eV)."""
    kt = sc.k * T
    lam = sc.h / np.sqrt(2*np.pi * 2*M_O * kt)
    q_int = 3 * kt / (2*ROT) / (1 - np.exp(-VIB / (KB*T)))
    return 0.5 * KB * T * np.log(torr * sc.torr * lam**3 / (kt * q_int))


def pressure(mu, T):
    return ATM_TORR * np.exp(2 * (mu - mu_gas(T, ATM_TORR)) / (KB * T))


# ---- hull algorithm against direct grand-potential minimisation, random data
rng = np.random.default_rng(4)
for _ in range(100):
    xr, er = rng.uniform(0, 2, 14), rng.uniform(-3, 0, 14)
    h = lower_hull(xr, er)
    s = np.diff(er[h]) / np.diff(xr[h])
    edges = np.concatenate(([s[0] - 2], s, [s[-1] + 2]))
    for k, vertex in enumerate(h):
        mid = 0.5 * (edges[k] + edges[k+1])
        assert np.argmin(er - mid * xr) == vertex
    assert {int(np.argmin(er - m*xr)) for m in np.linspace(-50, 50, 2001)} <= set(h)

# ---- titanium oxides: hull in O/Ti against hull in atomic fraction
names, x, e = candidates()
hull = lower_hull(x, e)
slopes = np.diff(e[hull]) / np.diff(x[hull])
on_hull = [names[i] for i in hull]
assert not any(s.startswith("random") for s in on_hull)
assert all(f"Ti{n}O{2*n-1}" in on_hull for n in SERIES)
pts = np.vstack((np.column_stack((x/(1+x), e/(1+x))), [1.0, 0.0]))
eqs = ConvexHull(pts).equations
low = eqs[eqs[:, 1] < -1e-12]
intercepts = np.sort(-(low[:, 0] + low[:, 2]) / low[:, 1])
assert len(intercepts) == len(slopes) + 1
assert np.allclose(intercepts, np.append(slopes, 0), atol=1e-8)

# ---- height above hull by linear programming, at a composition between phases
x_mid = 1.85
lp = linprog(e, A_eq=np.vstack((np.ones_like(x), x)), b_eq=[1, x_mid])
assert abs(lp.fun - np.interp(x_mid, x[hull], e[hull])) < 1e-8
for n in SERIES:
    i = names.index(f"random{n}")
    lp = linprog(e, A_eq=np.vstack((np.ones_like(x), x)), b_eq=[1, x[i]])
    assert abs(e[i] - lp.fun - (E_VAC/n - ordered_cost(n))) < 1e-8

# ---- reversed cases: attractive planes, and cheap vacancies
na, xa, ea = candidates(b=-B_REP)
ha = [na[i] for i in lower_hull(xa, ea)]
assert "Ti4O7" in ha and not any(f"Ti{n}O{2*n-1}" in ha for n in range(5, 10))
EV_CHEAP = 3.5
nc, xc, ec = candidates(ev=EV_CHEAP)
hc = [nc[i] for i in lower_hull(xc, ec)]
assert "random4" in hc and not any(f"Ti{n}O{2*n-1}" in hc for n in SERIES)

# ---- entropy against explicit counting of arrangements
N, d0 = 1e7, 0.2


def ln_choose(a, b):
    return gammaln(a+1) - gammaln(b+1) - gammaln(a-b+1)


vac = ln_choose(2*N, d0*N) / N
pol = ln_choose(N, 2*d0*N) / N + 2*d0*np.log(2)
assert abs(vac - entropy(d0)) < 1e-5
assert abs(vac + pol - entropy(d0, True)) < 1e-5

# ---- equilibrium vacancy fraction by direct minimisation
mu_t = -4.5
best = minimize_scalar(lambda d: (E_VAC+mu_t)*d - KB*T_HOT*entropy(d),
                       bounds=(1e-6, 1.0), method="bounded", options={"xatol": 1e-10})
assert abs(best.x/2 - 1/(1+np.exp((E_VAC+mu_t)/(KB*T_HOT)))) < 1e-6

# ---- common tangents against the hull of a sampled free-energy curve
grid = np.append(0.0, np.geomspace(1e-9, 0.3, 2500))


def sampled_hull(T, polarons, series):
    dd = np.append(grid, [1/n for n in series])
    ff = np.append(E_VAC*grid - KB*T*entropy(grid, polarons),
                   [ordered_cost(n) for n in series])
    return dd, ff, lower_hull(dd, ff)


for T in (T_HOT, 1200.0):
    for p in (False, True):
        dd, ff, h = sampled_hull(T, p, SERIES)
        k = next(j for j, i in enumerate(h) if i >= len(grid))
        d_star, n_star = solubility(T, p)
        assert abs(dd[h[k-1]] / d_star - 1) < 0.015      # grid step is 0.8 %
        assert abs(dd[h[k]] - 1/n_star) < 1e-12
        edge = -(ff[h[k]] - ff[h[k-1]]) / (dd[h[k]] - dd[h[k-1]])
        assert abs(edge - mu_random(d_star, T, p)) < 1e-4

# ---- crossover temperatures of one ordered phase with the random solution, no other
# ordered phase competing: phase present just below, absent just above
for n in (4, 9):
    for p in (False, True):
        for factor, present in ((0.97, True), (1.03, False)):
            _, _, h = sampled_hull(factor*crossover(n, p), p, [n])
            assert (len(grid) in h) == present

# ---- unlimited series: first ordered phase and convergence
d9, n9 = solubility(T_HOT)
d_long, n_long = solubility(T_HOT, series=range(4, 1001))
n_est = (B_REP / (KB*T_HOT * d_long/2))**(1/3)
assert abs(n_est/n_long - 1) < 0.02
nl, xl, el = candidates(series=range(4, 1001))
hl = lower_hull(xl, el)
edge_long = (el[hl[-1]] - el[hl[-2]]) / (xl[hl[-1]] - xl[hl[-2]])

# ---- gas formula against dF/dN built from explicit energy levels in a box
kt, L = sc.k*T_HOT, 1e-6
a = (np.pi*sc.hbar/L)**2 / (2 * 2*M_O * kt)
q1 = np.exp(-a * np.arange(1, int(np.sqrt(45/a)), dtype=float)**2).sum()
J = np.arange(1, 400, 2)
q_rot = ((2*J+1) * np.exp(-ROT*J*(J+1)/kt)).sum()
q_vib = np.exp(-VIB*np.arange(200)/(KB*T_HOT)).sum()
lnq = 3*np.log(q1) + np.log(3*q_rot*q_vib)
N_box = sc.atm * L**3 / kt


def helmholtz(num):
    return -KB*T_HOT * (num*lnq - gammaln(num+1))


mu_box = 0.5 * (helmholtz(N_box+0.5) - helmholtz(N_box-0.5))
assert abs(mu_box - mu_gas(T_HOT, ATM_TORR)) < 1e-4
assert abs(mu_gas(T_HOT, pressure(-3.7, T_HOT)) + 3.7) < 1e-9

# ---- energy errors: which conclusions survive them
ERR = 0.005
survivors, heights = [], []
ids = [names.index(f"Ti{n}O{2*n-1}") for n in SERIES]
rid = [names.index(f"random{n}") for n in SERIES]
for _ in range(1000):
    en = e.copy()
    en[ids] += rng.uniform(-ERR, ERR, len(ids))
    h = lower_hull(x, en)
    survivors.append(len(set(ids) & set(h)))
    heights.append((en[rid] - np.interp(x[rid], x[h], en[h])).min())
assert min(heights) > 0 and np.mean(survivors) < len(ids)

# ---- nucleus of Ti4O7 inside random dioxide of the same composition, without
# polaron entropy
GAMMA, VOL = 0.5, 0.031                # J/m2, nm3 per Ti
gap0 = E_VAC/4 - ordered_cost(4)
gap_hot = gap0 - KB*T_HOT*entropy(0.25)
gam = GAMMA / sc.e * 1e-18             # eV/nm2
r_crit = 2 * gam * VOL / gap_hot
top = minimize_scalar(lambda r: -(4*np.pi*r**2*gam - 4/3*np.pi*r**3*gap_hot/VOL),
                      bounds=(0.01, 5), method="bounded")
assert abs(top.x - r_crit) < 1e-3
barrier = -top.fun
NU, E_HOP, PULSE = 1e13, 1.0, 100e-9


def hop_rate(T):
    return NU * np.exp(-E_HOP / (KB*T))


# ---- printed numbers
print(f"Inputs: g = {G_PLANE} eV, B = {B_REP} eV, Ev = {E_VAC} eV, T = {T_HOT:.0f} K")
print(f"kT at {T_HOT:.0f} K = {KB*T_HOT:.5f} eV; at {T_ROOM:.0f} K = {KB*T_ROOM:.5f} eV")
print(f"O2 inputs: bond {BOND*1e9:.3f} nm, vibration {VIB} eV, mass of O 16 u")
print(f"mu_O of O2 gas at {T_HOT:.0f} K, 760 Torr = {mu_gas(T_HOT, ATM_TORR):.4f} eV")
print("Hull: phase, O/Ti, E per formula (eV), e per Ti (eV), mu_O low, high (eV),")
print("      O2 pressure at low edge, gas at 900 K (Torr), depth below neighbours (meV/Ti)")
for k, i in enumerate(hull):
    lo = slopes[k-1] if k else -np.inf
    hi = slopes[k] if k < len(slopes) else 0.0
    n_ti = 1 if names[i] in ("Ti", "TiO", "TiO2") else int(names[i][2])
    depth = "-"
    if 0 < k < len(hull)-1:
        nb = hull[[k-1, k+1]]
        depth = f"{1000*(np.interp(x[i], x[nb], e[nb]) - e[i]):.3f}"
    print(f"  {names[i]:7s}{x[i]:.4f} {e[i]*n_ti:9.4f} {e[i]:8.4f} {lo:8.4f} {hi:8.4f}"
          f" {pressure(lo, T_HOT):9.2e} {depth}")
print("Random dioxide above hull at 0 K: delta, height (eV/Ti), per vacancy (eV)")
for n in (4, 9):
    hgt = E_VAC/n - ordered_cost(n)
    print(f"  1/{n} = {1/n:.4f}: {hgt:.4f}, {hgt*n:.4f}")
print(f"Random dioxide above Ti4O7 at 900 K, delta = 1/4: {gap_hot:.4f} eV/Ti")
print(f"Reversed case Ev = {EV_CHEAP} eV: Magneli phases on hull = "
      f"{sum(f'Ti{n}O{2*n-1}' in hc for n in SERIES)}")
print(f"Reversed case B = {-B_REP} eV: Magneli phases on hull = "
      f"{sum(f'Ti{n}O{2*n-1}' in ha for n in SERIES)}")
print(f"Solubility delta* at 900 K = {d9:.3e} (partner n = {n9})")
print(f"mu_O at delta*, 900 K = {mu_random(d9, T_HOT):.4f} eV")
print(f"Solubility delta* at 300 K = {solubility(T_ROOM)[0]:.2e}")
for n in (4, 9):
    m = mu_random(1/n, T_HOT)
    real = names[int(np.argmin(e - m*x))]
    print(f"mu_O needed for random delta = 1/{n}, 900 K: {m:.4f} eV; stable there: {real}")
print(f"Series to n = 1000: delta* = {d_long:.3e}, first phase n = {n_long}, "
      f"estimate {n_est:.1f}")
print(f"  shift of delta* = {100*(d_long/d9-1):.2f} %; shift of 0 K TiO2 edge = "
      f"{1000*(edge_long-slopes[-1]):.2f} meV")
dp, npol = solubility(T_HOT, True)
print(f"With free polarons, 900 K: delta* = {dp:.3e} (partner n = {npol})")
for n in (4, 9):
    print(f"Crossover T with random solution alone, n = {n}: {crossover(n):.0f} K; with free polarons "
          f"{crossover(n, True):.0f} K")
dv = solubility(T_HOT, ev=E_VAC - 3*KB*T_HOT)[0]
print(f"Vacancy vibrational entropy 3 kB: delta* = {dv:.3e}, factor {dv/d9:.1f}")
print(f"Energy errors up to {1000*ERR:.0f} meV/Ti, 1000 trials: mean Magneli phases kept = "
      f"{np.mean(survivors):.2f} of {len(ids)}")
print(f"  smallest height of random dioxide above hull = {min(heights):.4f} eV/Ti")
print(f"Pressure change for a 0.1 eV error in mu_O, 900 K = "
      f"{0.2/(KB*T_HOT*np.log(10)):.2f} decades")
print(f"Nucleus inputs: interface {GAMMA} J/m2, volume per Ti {VOL} nm3")
print(f"Critical radius of Ti4O7, 900 K = {r_crit:.3f} nm; barrier = {barrier:.2f} eV")
print(f"Hop inputs: attempt rate {NU:.0e} 1/s, barrier {E_HOP} eV, pulse {PULSE*1e9:.0f} ns")
print(f"Without electric field: hops per pulse at 900 K = {hop_rate(T_HOT)*PULSE:.2f}; "
      f"time per hop at 300 K = {1/hop_rate(T_ROOM):.2e} s")
print("all good")
```

It prints:

```
Inputs: g = 3.6 eV, B = 0.8 eV, Ev = 4.8 eV, T = 900 K
kT at 900 K = 0.07756 eV; at 300 K = 0.02585 eV
O2 inputs: bond 0.121 nm, vibration 0.196 eV, mass of O 16 u
mu_O of O2 gas at 900 K, 760 Torr = -0.9734 eV
Hull: phase, O/Ti, E per formula (eV), e per Ti (eV), mu_O low, high (eV),
      O2 pressure at low edge, gas at 900 K (Torr), depth below neighbours (meV/Ti)
  Ti     0.0000    0.0000   0.0000     -inf  -5.9000  0.00e+00 -
  Ti2O   0.5000   -5.9000  -2.9500  -5.9000  -5.3000  5.08e-53 150.000
  TiO    1.0000   -5.6000  -5.6000  -5.3000  -4.6000  2.66e-46 175.000
  Ti2O3  1.5000  -15.8000  -7.9000  -4.6000  -4.0000  1.84e-38 75.000
  Ti3O5  1.6667  -25.7000  -8.5667  -4.0000  -3.8500  9.66e-32 8.333
  Ti4O7  1.7500  -35.5500  -8.8875  -3.8500  -3.7220  4.62e-30 4.000
  Ti5O9  1.8000  -45.3680  -9.0736  -3.7220  -3.6809  1.25e-28 0.822
  Ti6O11 1.8333  -55.1778  -9.1963  -3.6809  -3.6576  3.62e-28 0.324
  Ti7O13 1.8571  -64.9837  -9.2834  -3.6576  -3.6431  6.60e-28 0.148
  Ti8O15 1.8750  -74.7875  -9.3484  -3.6431  -3.6335  9.59e-28 0.075
  Ti9O17 1.8889  -84.5901  -9.3989  -3.6335  -3.6099  1.23e-27 0.291
  TiO2   2.0000   -9.8000  -9.8000  -3.6099   0.0000  2.26e-27 -
Random dioxide above hull at 0 K: delta, height (eV/Ti), per vacancy (eV)
  1/4 = 0.2500: 0.2875, 1.1500
  1/9 = 0.1111: 0.1322, 1.1901
Random dioxide above Ti4O7 at 900 K, delta = 1/4: 0.2291 eV/Ti
Reversed case Ev = 3.5 eV: Magneli phases on hull = 0
Reversed case B = -0.8 eV: Magneli phases on hull = 1
Solubility delta* at 900 K = 4.331e-07 (partner n = 9)
mu_O at delta*, 900 K = -3.6099 eV
Solubility delta* at 300 K = 2.03e-20
mu_O needed for random delta = 1/4, 900 K: -4.6491 eV; stable there: TiO
mu_O needed for random delta = 1/9, 900 K: -4.5803 eV; stable there: Ti2O3
Series to n = 1000: delta* = 3.814e-07, first phase n = 378, estimate 378.2
  shift of delta* = -11.94 %; shift of 0 K TiO2 edge = 9.88 meV
With free polarons, 900 K: delta* = 8.039e-03 (partner n = 9)
Crossover T with random solution alone, n = 4: 4427 K; with free polarons 1860 K
Crossover T with random solution alone, n = 9: 3576 K; with free polarons 1379 K
Vacancy vibrational entropy 3 kB: delta* = 8.701e-06, factor 20.1
Energy errors up to 5 meV/Ti, 1000 trials: mean Magneli phases kept = 2.75 of 6
  smallest height of random dioxide above hull = 0.1290 eV/Ti
Pressure change for a 0.1 eV error in mu_O, 900 K = 1.12 decades
Nucleus inputs: interface 0.5 J/m2, volume per Ti 0.031 nm3
Critical radius of Ti4O7, 900 K = 0.845 nm; barrier = 9.33 eV
Hop inputs: attempt rate 1e+13 1/s, barrier 1.0 eV, pulse 100 ns
Without electric field: hops per pulse at 900 K = 2.51; time per hop at 300 K = 6.30e+03 s
all good
```
